## Onset and total driving force for SiO₂ precipitation in silicon

### Problem

Two silicon wafers are held at 1100 K and fixed pressure. Each contains dissolved oxygen at a mole fraction above its equilibrium value, and oxygen can leave the solution as SiO₂.

| Quantity | Value |
|---|---|
| Oxygen fraction $x_0$, wafer A | 1.6 × 10⁻⁵ |
| Oxygen fraction $x_0$, wafer B | 2.1 × 10⁻⁷ |
| Oxygen fraction $x_e$ of the matrix in equilibrium with SiO₂ (assumed) | 2 × 10⁻⁷ |
| Oxygen fraction $x_\beta$ of SiO₂ | 2/3 |

Model the matrix as an ideal binary solution of Si and O, and SiO₂ as a line compound. Leave interface and strain energy out of the model. A mole means a mole of atoms, and a driving force $D$ is counted positive when the Gibbs energy falls.

1. Find $D_\text{onset}$, the Gibbs energy released per mole of precipitate while the matrix is still at $x_0$.
2. Find $D_\text{total}$, the Gibbs energy released per mole of alloy on reaching equilibrium.
3. Relate the two through the final phase fraction $f$ of SiO₂.

### Solution

**Onset.** In the ideal matrix

$$\mu_\text{O}(x)=\mu_\text{O}^\circ+RT\ln x,\qquad \mu_\text{Si}(x)=\mu_\text{Si}^\circ+RT\ln(1-x).$$

One mole of precipitate takes $x_\beta$ moles of O and $1-x_\beta$ moles of Si from the matrix. At $x_e$ this transfer releases nothing, which fixes the Gibbs energy of the compound:

$$G_\beta=x_\beta\,\mu_\text{O}(x_e)+(1-x_\beta)\,\mu_\text{Si}(x_e).$$

At $x_0$ the same transfer releases $x_\beta\mu_\text{O}(x_0)+(1-x_\beta)\mu_\text{Si}(x_0)-G_\beta$, so

$$D_\text{onset}=RT\left[x_\beta\ln\frac{x_0}{x_e}+(1-x_\beta)\ln\frac{1-x_0}{1-x_e}\right].$$

**Total.** Conservation of oxygen, $x_0=(1-f)x_e+fx_\beta$, gives

$$f=\frac{x_0-x_e}{x_\beta-x_e}.$$

In the final state both phases share the potentials $\mu_i(x_e)$. Its Gibbs energy per mole of alloy is therefore $x_0\mu_\text{O}(x_e)+(1-x_0)\mu_\text{Si}(x_e)$. Subtracting this from the initial value gives

$$D_\text{total}=RT\left[x_0\ln\frac{x_0}{x_e}+(1-x_0)\ln\frac{1-x_0}{1-x_e}\right].$$

**Numbers for wafer A.** The thermal factor is $RT$ = 8.314 J/(mol K) × 1100 K = 9146 J/mol. The logarithms are $\ln(x_0/x_e)$ = 4.382 and $\ln[(1-x_0)/(1-x_e)]$ = −1.58 × 10⁻⁵. Hence:

- $D_\text{onset}$ = 9146 J/mol × 2.921 = 26.7 kJ per mole of precipitate atoms. An SiO₂ unit has three atoms, so this is 0.831 eV per SiO₂ unit.
- $D_\text{total}$ = 9146 J/mol × 5.43 × 10⁻⁵ = 0.497 J per mole of alloy.

**Link between the two.** Let $\varphi$ be the SiO₂ fraction during precipitation, with the matrix uniform at $x(\varphi)=(x_0-\varphi x_\beta)/(1-\varphi)$. Each increment $d\varphi$ releases the onset driving force of the current matrix, so

$$D_\text{total}=\int_0^f D_\text{onset}\big(x(\varphi)\big)\,d\varphi .$$

Thus $D_\text{total}/f$ is the mean of a driving force that starts at $D_\text{onset}$ and ends at zero.

**Small supersaturation.** Let $G''=RT/[x_e(1-x_e)]$ be the curvature of the matrix Gibbs energy at $x_e$. For $x_0-x_e\ll x_e$, Taylor expansion about $x_e$ gives, to leading order,

$$D_\text{onset}\simeq G''(x_0-x_e)(x_\beta-x_e),\qquad D_\text{total}\simeq\tfrac12G''(x_0-x_e)^2.$$

Inserting $f$ yields $D_\text{total}\simeq\tfrac12 f D_\text{onset}$.

For wafer B, $x_0-x_e$ = 1.00 × 10⁻⁸ and $G''$ = 4.57 × 10¹⁰ J/mol. The expansions give $D_\text{onset}\simeq$ 305 J/mol and $D_\text{total}\simeq$ 2.29 × 10⁻⁶ J/mol, to be compared with the full formulas in the table.

| | Wafer A | Wafer B |
|---|---|---|
| $f$ | 2.37 × 10⁻⁵ | 1.50 × 10⁻⁸ |
| $D_\text{onset}$ (J per mole of precipitate) | 2.67 × 10⁴ | 297 |
| $D_\text{total}$ (J per mole of alloy) | 0.497 | 2.25 × 10⁻⁶ |
| $D_\text{total}/(fD_\text{onset})$ | 0.784 | 0.504 |

**Large supersaturation in a dilute matrix.** Set $s=x_0/x_e$. To leading order in $x_0$ and $x_e$ at fixed $s$,

$$D_\text{onset}\simeq RT\,x_\beta\ln s,\qquad D_\text{total}\simeq RT\,x_e\,(s\ln s-s+1),\qquad f\simeq \frac{x_e(s-1)}{x_\beta},$$

and therefore

$$\frac{D_\text{total}}{fD_\text{onset}}\simeq\frac{s}{s-1}-\frac1{\ln s}.$$

This tends to 1/2 as $s\to1$. For wafer A, $s$ = 80.0 and the expression gives 0.784, in agreement with the table.

### Answer

In this model, the first SiO₂ in wafer A forms with 26.7 kJ per mole of precipitate. Dividing the total release by $f$ gives the lower mean value 21.0 kJ/mol. The estimate $\tfrac12 fD_\text{onset}$ gives 0.317 J per mole of alloy and falls short of the full 0.497 J/mol. A nucleation calculation for a matrix still at $x_0$ therefore takes $D_\text{onset}$, and an energy balance for the completed anneal takes $D_\text{total}$.